# Precursor Mole Fraction from Sound Speed by Two-Sided Root Bracketing

A line feeding a deposition chamber carries nitrogen that has passed over a liquid precursor. The dose depends on how much precursor the nitrogen picked up, and this changes as the liquid cools or runs low. An acoustic cell in the line measures the sound speed, which falls as heavy molecules replace nitrogen. The task is to turn that speed into a mole fraction.

The example is a line delivering a TiCl4-like precursor for TiO2 deposition: $T=350$ K, total pressure $p=100$ Torr and a chosen reading $c=330.0$ m/s. Molar SI quantities suit this problem better than atomic units. Subscripts 1 and 2 denote nitrogen and precursor, $x$ is the precursor mole fraction, $M$ the molar mass, and $k=C_v/R$ the molar heat capacity at constant volume over the gas constant. The reading is taken as the free-space speed at low frequency, with the drift of the gas cancelled by sounding both ways along the line. Departures from free space and from low frequency are sized below.

## The first fault: averaging the wrong quantity

For an ideal gas $c^2=\gamma RT/M$, with $\gamma=C_p/C_v$. A naive scheme averages both $M$ and $\gamma$ over the mole fractions. The derivation of the speed shows which averages are allowed.

For a weak plane wave, mass and momentum conservation read $\partial_t\rho'=-\rho\,\partial_z u$ and $\rho\,\partial_t u=-\partial_z p'$. With $p'=c^2\rho'$ they combine to $\partial_t^2\rho'=c^2\partial_z^2\rho'$, so $c^2=dp/d\rho$ along the change the gas undergoes. Without heat flow or friction that change is isentropic. Per mole, with volume $v$ and $p=RT/v$, the first law gives

$$kR\,dT=-\frac{RT}{v}dv\quad\Rightarrow\quad \frac{dT}{T}=-\frac{1}{k}\frac{dv}{v}.$$

Then $dp/p=dT/T-dv/v=-(1+1/k)\,dv/v$. Since $\rho=M/v$ at fixed composition, $d\rho/\rho=-dv/v$. Dividing,

$$c^2=\left(1+\frac1k\right)\frac{p}{\rho}=RT\,q(x),\qquad q=\frac{1+1/k}{M}.$$

Mass is additive, and so is the energy of molecules that do not interact. Hence

$$M=M_1+x\,\Delta M,\qquad k=k_1+x\,\Delta k,$$

with $\Delta M=M_2-M_1$ and $\Delta k=k_2-k_1$. $C_p=C_v+R$ is mole-averaged too, but the ratio $\gamma=1+1/k$ is not. Because $1/k$ is convex in $k$, the averaged $\gamma$ is never below the true one. The naive speed curve therefore lies too high, and as it also falls with $x$, it meets the reading at too large an $x$.

The heat capacities come from the molecules. Translation gives $3/2$; classical rotation adds 1 for linear nitrogen and $3/2$ for the nonlinear precursor. A harmonic mode of wavenumber $\tilde\nu$ has mean thermal energy $k_BTy/(e^y-1)$ with $y=hc_0\tilde\nu/(k_BT)$, where $c_0$ is the speed of light. The product $Ty$ is constant, and $dy/dT=-y/T$, so the temperature derivative over $k_B$ is

$$E(y)=\frac{y^2e^y}{(e^y-1)^2}.$$

Thus $k_1=5/2+E$ and $k_2=3+\sum E$, the sum running over the $3\cdot5-6=9$ modes of a five-atom molecule. Rough rounded wavenumbers are used: 390 (once), 115 (twice), 500 and 140 cm$^{-1}$ (three times each), and 2330 cm$^{-1}$ for nitrogen. They give $k_1=2.5064$ and $k_2=10.827$. The last digits belong to the rigid, harmonic model: the real rovibrational levels of nitrogen raise $k_1$ by 0.0014, which lowers the speed in pure nitrogen by 0.03 m/s and makes the $x$ recovered below too high by about $2\times10^{-5}$. The molar masses are 28.01 and 189.7 g/mol.

With these data the correct inversion gives $x=0.0488$, while averaging $\gamma$ gives 0.0552, which is 13% too high relative to the correct value. At the correct composition the averaged $\gamma$ would be $1.3990-0.0488\times0.3066=1.384$ instead of 1.343.

## Is there one answer?

Before searching for a root one must know that there is only one. From $\ln q=\ln(k+1)-\ln k-\ln M$,

$$-\frac{d\ln q}{dx}=\frac{\Delta k}{k}-\frac{\Delta k}{k+1}+\frac{\Delta M}{M}
=\frac{\Delta M}{M}+\frac{\Delta k}{k(k+1)}\equiv D(x).$$

If $\Delta M>0$ and $\Delta k\ge0$, then $D>0$: the speed falls steadily, and each reading between $c(1)$ and $c(0)$ belongs to one composition. Here the limits are 129.45 and 381.24 m/s. The mass makes the gas sluggish, and the internal modes soften it by absorbing compression energy that would otherwise raise the temperature.

Being heavy is not enough. Take $M_2/M_1=1.2$ with $k$ falling from 2.5 to 1.5. Then $D(0)=0.2-1/8.75=0.086$ but $D(1)=0.2/1.2-1/3.75=-0.10$. The speed first falls and then rises, and the reading $M_1c^2/(RT)=1.38$ fits both $x=0.195$ and $x=0.928$. No root finder can choose between them. Here $k_2>k_1$, which excludes this case: translation and rotation alone give the nonlinear precursor $k_2=3$, and its soft vibrations add the rest.

## The second fault: an unguarded search

Write $t=c^2/(RT)$ and $h(x)=q(x)-t$. The reading gives $t=37.422$ mol/kg. Newton's method replaces $h$ by its tangent, and it is fast near a root. Started at the precursor end it fails at once. There $q(1)=1.0924/0.1897=5.759$ mol/kg, $h(1)=-31.66$ and

$$D(1)=\frac{161.69}{189.7}+\frac{8.3205}{10.827\times11.827}=0.917.$$

With $h'=-qD=-5.28$, the next point is $1-31.66/5.28\approx-5.0$, where the formula for $M$ is negative. Bisection cannot escape in this way, but it needs 40 halvings to reduce the interval from 1 to $10^{-12}$.

The remedy uses the curvature of $h$. Let $f=1/M$ and $g=1+1/k$. Their derivatives are

$$f'=-\frac{\Delta M}{M^2},\quad f''=\frac{2\Delta M^2}{M^3},\qquad
g'=-\frac{\Delta k}{k^2},\quad g''=\frac{2\Delta k^2}{k^3}.$$

In $h''=f''g+2f'g'+fg''$ no term is negative and the first is positive, so $h$ is convex as well as decreasing. Let $[a,b]$ contain the root $x_*$, with $h(a)\ge0\ge h(b)$.

A convex graph lies above its tangents, hence $0=h(x_*)\ge h(a)+h'(a)(x_*-a)$. Dividing by the negative $h'(a)$ reverses the inequality and gives

$$a'=a-\frac{h(a)}{h'(a)}\le x_*.$$

Also $a'\ge a$, since $h(a)\ge0$. Newton's method from the nitrogen side therefore never overshoots. Between $a$ and $b$ the graph lies below its chord, so the chord is not yet negative at $x_*$ and crosses zero at or beyond it:

$$b'=a-\frac{h(a)(b-a)}{h(b)-h(a)}\ge x_*.$$

Since $h(b)\le0$, also $b'\le b$. Both ends move inward and the root stays between them.

The algorithm is then:

1. Compute $k_1,k_2$ at the measured $T$, and $t$ from the reading.
2. Set $a=0$, $b=1$. Reject the reading unless $h(0)\ge0\ge h(1)$.
3. Replace $a,b$ together by $a',b'$, both computed from the old pair.
4. Repeat until $b-a\le10^{-12}$, and return the midpoint.

Rejection in step 2 matters in use. A speed slightly above that of pure nitrogen can be noise at zero precursor, but it can also reveal a wrong temperature or path length. Silently setting $x=0$ would hide the difference.

## How fast the bracket closes

Let $e=x_*-a$. Taylor's formula gives $0=h(a)+h'(a)e+\tfrac12h''(\xi)e^2$ for some $\xi$ between $a$ and $x_*$. Dividing by $h'(a)$,

$$x_*-a'=e+\frac{h(a)}{h'(a)}=\frac{h''(\xi)}{2|h'(a)|}e^2.$$

For the chord $L(x)$, choose $C$ so that $h(x)-L(x)-C(x-a)(x-b)$ vanishes at $x_*$. It also vanishes at $a$ and $b$. Three zeros force its second derivative to vanish at some $\eta$ between $a$ and $b$, so $C=h''(\eta)/2$. Setting $x=x_*$, where $h=0$, gives $L(x_*)=\tfrac12h''(\eta)\,e\,(b-x_*)$. With chord slope $s$ this height equals $|s|(b'-x_*)$, hence

$$b'-x_*=\frac{h''(\eta)}{2|s|}\,e\,(b-x_*).$$

Convexity makes $|h'|$ smallest at $b$, so $|h'(a)|$ and $|s|$ are at least $|h'(b)|$. Each term of $h''$ is a product of non-increasing positive factors (or zero), so $h''$ is largest at $a$. Adding the two errors,

$$b'-a'\le K\,e\,(b-a),\qquad K=\frac{h''(a)}{2|h'(b)|}.$$

This bound says little while the bracket is wide, because $Ke$ may exceed 1. Convergence still follows. The points $a$ rise and are bounded by $x_*$, so their steps $h(a)/|h'(a)|$ tend to zero. As $h'$ is bounded, $h(a)\to0$ and $a\to x_*$. Then $e\to0$, and the chord error shrinks too.

In the example $q(0)=1.3990/0.02801=49.95$ mol/kg, so $h(0)=12.52$. With $D(0)=5.773+0.947=6.72$, the first tangent gives $a'=12.52/(49.95\times6.72)=0.0373$. The first chord gives $b'=12.52/(12.52+31.66)=0.283$. The following widths are $1.4\times10^{-2}$, $4.5\times10^{-5}$ and $4.4\times10^{-10}$; after the fifth step nothing is left above rounding error.

The constant can be checked. From $h''/q=D^2-D'$,

$$\frac{h''}{2|h'|}=\frac D2+\frac1{2D}\left[\left(\frac{\Delta M}{M}\right)^2+\frac{\Delta k^2(2k+1)}{k^2(k+1)^2}\right],$$

which is 4.9 at the root. Before the fourth step $e=2.02\times10^{-6}$ and $b-a=4.46\times10^{-5}$; the new width over their product is also 4.9.

At fixed $T$ there is a closed form as well. Multiplying $q=t$ by $Mk$ gives $tMk-k-1=0$, or

$$t\,\Delta M\Delta k\,x^2+[t(M_1\Delta k+k_1\Delta M)-\Delta k]\,x+tM_1k_1-k_1-1=0.$$

For $\Delta k>0$ and $t<q(0)$ the first coefficient is positive and the last negative, so one root is positive. For speeds made from seven compositions between $10^{-4}$ and 0.99 at 350 K, it agreed with the bracketed result to $10^{-11}$, and the iteration took at most eight steps. The iteration is thus no necessity for this model. Its merit is the enclosure and range check. If a correction is added to $q$, the quadratic is lost; the tangent and chord remain safe if the new function is still decreasing and convex, and bisection needs only continuity and a sign change.

## Reading the result

The recovered fraction is $x=0.0488$, with $M=35.90$ g/mol and $k=2.912$. The precursor partial pressure is $xp=4.88$ Torr. For a steady, well-mixed stream with 100 sccm of carrier, the precursor flow is $100\,x/(1-x)=5.13$ sccm. With the averaged $\gamma$ it would have been 5.84 sccm.

Differentiating $2\ln c=\ln(RT)+\ln q$ at fixed $T$ gives $2\,dc/c=-D\,dx$. With $D=5.234$,

$$\frac{dx}{dc}=-\frac{2}{cD}=-\frac{2}{330\times5.234}=-1.16\times10^{-3}\ \text{per m/s}.$$

Speed noise of 0.1 m/s becomes $1.2\times10^{-4}$ in $x$, or 0.24% of its value. If instead $c$ is held fixed and the temperature entered is changed, $k$ also changes through its derivative $k_T$ at fixed $x$:

$$0=\frac{dT}{T}-\frac{k_T\,dT}{k(k+1)}-D\,dx
\quad\Rightarrow\quad
\frac{dx}{dT}=\frac1D\left[\frac1T-\frac{k_T}{k(k+1)}\right].$$

This is $5.4\times10^{-4}$ per kelvin, or 1.1% of $x$. One kelvin thus costs more than four times as much as the assumed speed noise.

Two limits show where the method is strong. For a trace of precursor, $x\approx2(c(0)-c)/[c(0)D(0)]$. At the present reading this gives $2\times51.24/(381.24\times6.72)=0.040$, already 18% below the full result, so the linear rule suits only smaller fractions. Near pure precursor $|dx/dc|=2/(129.45\times0.917)=0.017$ per m/s, about fifteen times the present value: one more heavy molecule hardly changes an already heavy gas.

## What the ideal model leaves out

Each bias below is the recovered $x$ minus the true $x=0.0488$, for a gas whose speed includes the effect while the inversion ignores it.

**Molecular forces.** In a van der Waals gas $p=RT/(v-b_w)-a_w/v^2$, and the attraction adds $-a_w/v$ to the molar energy. The first law becomes $kR\,dT+(a_w/v^2)dv=-p\,dv$, so $dT/dv=-T/[k(v-b_w)]$. Inserting this in $dp/dv$ and using $d\rho=-M\,dv/v^2$,

$$c^2=\frac{v^2}{M}\left[\left(1+\frac1k\right)\frac{RT}{(v-b_w)^2}-\frac{2a_w}{v^3}\right].$$

Rough constants are $a_w=0.14$ and 2.5 Pa m$^6$/mol$^2$, $b_w=4\times10^{-5}$ and $1.4\times10^{-4}$ m$^3$/mol for nitrogen and precursor. With $\sqrt{a_w}$ and $b_w$ mole-averaged, the speed changes by $-0.005$ m/s and $x$ by $+5\times10^{-6}$. Only the size of this shift is meaningful: a corresponding-states estimate of the second virial coefficients gives $+0.003$ m/s and $-4\times10^{-6}$, with the opposite sign. Either way it is negligible at 100 Torr.

**Slow vibrations.** Vibrations exchange energy through collisions. If their temperature $\theta$ obeys $\tau\,d\theta/dt=T-\theta$, oscillations as $e^{i\omega t}$ give $\theta'=T'/(1+i\omega\tau)$. The heat capacity becomes

$$k(\omega)=k-k_s+\frac{k_s}{1+i\omega\tau},\qquad k_s=x(k_2-3).$$

The resulting speed $\tilde c$ is complex, and the phase speed is $1/\mathrm{Re}(1/\tilde c)$. For the precursor vibrations, assuming 100 collisions to relax and a collision diameter of 0.5 nm gives $\tau=0.084$ μs. At 5 kHz $\omega\tau=0.0026$, and the bias is only $-4\times10^{-8}$. If the precursor vibrations could not follow at all, the speed would be 336.3 m/s and the bias $-7.1\times10^{-3}$, 15% of $x$. The nitrogen vibration relaxes far more slowly and is normally frozen at 5 kHz. This alone gives a bias of $-1.0\times10^{-4}$, or 0.2% of $x$, which setting $k_1=5/2$ in the inversion removes, apart from about $2\times10^{-5}$ left by the non-rigid rotation of real nitrogen.

**Walls.** In a duct of radius $r$, gas at the wall neither slips nor changes temperature. For thin layers, the velocity at distance $y$ from the wall is its core value times $1-e^{-y\sqrt{i\omega/\nu}}$, with $\nu$ the kinematic viscosity. Perimeter over area is $2/r$, so the section average is reduced by the factor $1-\epsilon_\nu$, where $\epsilon_\nu=(2/r)\sqrt{\nu/(i\omega)}$. The temperature average is likewise reduced by $1-\epsilon_\alpha$, with thermal diffusivity $\alpha$. In the core $T'/T=[(\gamma-1)/\gamma]\,p'/p$, so the mean density change is

$$\frac{\bar\rho'}{\rho}=\frac{p'}p-\frac{\bar T'}T=\frac{p'}{\gamma p}\left[1+(\gamma-1)\epsilon_\alpha\right].$$

Mass and momentum conservation then give, for wave number $\kappa$ and to first order,

$$\kappa^2=\frac{\omega^2}{c^2}\,\frac{1+(\gamma-1)\epsilon_\alpha}{1-\epsilon_\nu}
\approx\frac{\omega^2}{c^2}\left[1+\epsilon_\nu+(\gamma-1)\epsilon_\alpha\right].$$

The square root halves the correction, and $\mathrm{Re}(1/\sqrt i)=1/\sqrt2$. Hence

$$c_{\rm duct}=c\left[1-\frac{\sqrt\nu+(\gamma-1)\sqrt\alpha}{r\sqrt{2\omega}}\right].$$

For $r=10$ mm, 5 kHz, viscosity $2\times10^{-5}$ Pa s and Prandtl number $\nu/\alpha=0.7$, the relative shift is 0.0062; the Bessel-function solution for the whole circular section also gives 0.0062. The duct speed is 327.95 m/s and the bias $+2.4\times10^{-3}$, or 5% of $x$. Computing the shift at this first $x$, correcting the speed and inverting again reduces the bias to $1.7\times10^{-5}$, provided the viscosity and Prandtl number are known exactly. An error of 10% in the viscosity leaves about $1.2\times10^{-4}$, and a true Prandtl number of 0.55 leaves about $9\times10^{-5}$.

**Unknown composition and data.** One speed determines one unknown. If HCl, which moisture can form from TiCl4, replaces nitrogen at mole fraction 0.01, the bias is $+4.5\times10^{-4}$. If the true precursor wavenumbers are 5% higher than assumed, it is $-8\times10^{-5}$.

## Beside a real delivery line

TiCl4 has a vapour pressure of roughly 10 Torr near room temperature, so a partial pressure of 4.9 Torr is plausible for a partly saturated carrier. A total pressure of 100 Torr belongs to a delivery line; the deposition chamber itself may run at a much lower pressure, such as 1 Torr. At fixed temperature, composition, frequency and duct, $\nu$ and $\alpha$ vary as $1/p$, so the wall shift grows as $p^{-1/2}$: at 1 Torr it would be about 6%, and $\omega\tau$ would rise to about 0.26. The wall correction would then be essential, while relaxation would move $x$ by 0.8% of its value with the assumed 100 collisions, and by about 5% if it were three times slower. At 100 Torr, and if the precursor vibrations relax as fast as assumed, the assumption a real duct breaks most seriously among those sized here is free-space propagation, which moves $x$ by 5% if left uncorrected; a temperature error of a few kelvin does comparable harm. The numerical output gives the individual values.

## Table of computed values

```
T = 350 K, p = 100 Torr, c = 330.0 m/s
molar masses N2, precursor: 28.01, 189.7 g/mol
N2 wavenumber: 2330 cm^-1
precursor wavenumbers: 390 115 115 500 500 500 140 140 140 cm^-1
Cv/R of N2, precursor: 2.5064, 10.8269
gamma of N2, precursor: 1.3990, 1.0924
speed in pure N2, pure precursor: 381.24, 129.45 m/s
target c^2/(RT): 37.42188 mol/kg
step, lower x, upper x, width:
  0 0.0000000000 1.0000000000 1.0e+00
  1 0.0373178633 0.2834296921 2.5e-01
  2 0.0481431144 0.0622683088 1.4e-02
  3 0.0487833240 0.0488278870 4.5e-05
  4 0.0487853458 0.0487853462 4.4e-10
  5 0.0487853458 0.0487853458 0.0e+00
most steps over test compositions: 8
bisection steps for width 1e-12: 40
recovered mole fraction x: 0.048785
mixture M: 35.898 g/mol, Cv/R: 2.9123, gamma: 1.3434
precursor partial pressure: 4.879 Torr
carrier flow: 100 sccm
precursor flow: 5.129 sccm
D = -d ln(c^2)/dx: 5.2344
dx/dc: -1.1578e-03 per m/s
x noise for 0.1 m/s noise: 1.16e-04
dx/dT for entered T: 5.3903e-04 per K
two-root case: M ratio 1.2, Cv/R 2.5 to 1.5
  M1 c^2/(RT) = 1.38, x = 0.1952, 0.9280
x with mole-averaged gamma: 0.055180, error +6.39e-03
vdW a: 0.14, 2.50 Pa m^6/mol^2
vdW b: 4.0e-05, 1.4e-04 m^3/mol
real gas: dc -0.0047 m/s, x bias +5.39e-06
collision diameter 0.5 nm, 100 collisions to relax
relaxation time: 0.0838 us, omega tau: 2.63e-03
relaxation at 5 kHz: x bias -3.96e-08
precursor vibrations frozen: c 336.30 m/s, x bias -7.11e-03
N2 vibration frozen: x bias -1.01e-04
duct radius 10 mm, first cross mode 9.67 kHz
viscosity 2.0e-05 Pa s, Prandtl number 0.7
wall shift of c: formula 0.00620, Bessel 0.00617
duct speed: 327.952 m/s, x bias +2.39e-03
x bias after one wall correction: +1.74e-05
HCl mole fraction 0.01: x bias +4.49e-04
precursor wavenumbers 5% higher: x bias -8.15e-05
```
